\section*{Bound States of a Cubic Lamella in 4H-SiC with Mass Mismatch}

\section{Result}

A cubic lamella of width $L$ lies normal to the $c$ axis ($z$) of 4H-SiC, with faces at $z=\pm L/2$. Electron energies $E$ are measured from the cubic conduction-band edge, and the hexagonal edge lies at $V_0$. The masses along $z$ are $m_w$ in the lamella (the well) and $m_b$ outside it (the barriers).

\paragraph{Assumptions.}
(A1) $V_0>0$, and each conduction valley is described by one parabolic band with positive masses. (A2) The faces are abrupt, the bands are flat, and the barriers are thick enough to be treated as infinite. (A3) The in-plane crystal momentum is conserved. The faces carry no potential of their own, and the envelope is continuous across them once constant Bloch phases have been absorbed in its definition.

\paragraph{Theorem.}
Let
\begin{equation}
k=\frac{\sqrt{2m_wE}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m_b(V_0-E)}}{\hbar},\qquad
t=\frac{m_w\kappa}{m_bk}.
\label{defs}
\end{equation}
At the valley centre the bound states are the solutions with $0<E<V_0$ of
\begin{equation}
kL=n\pi+2\arctan t,\qquad n=0,1,2,\ldots
\label{main}
\end{equation}
For each $n$ there is one solution if
\begin{equation}
\theta\equiv\frac{L\sqrt{2m_wV_0}}{\hbar}>n\pi ,
\label{count}
\end{equation}
and none otherwise. At in-plane wave vector $(k_x,k_y)$, measured from the valley centre, the same condition holds with $E$ replaced by $E-T_w$ and $V_0$ by $V_0+T_b-T_w$, provided the latter is positive. Here
\begin{equation}
T_j=\frac{\hbar^2}{2}\left(\frac{k_x^2}{m_{xj}}+\frac{k_y^2}{m_{yj}}\right),\qquad j=w,b,
\label{T}
\end{equation}
and the well masses follow from the longitudinal and transverse masses $m_l,m_t$ of the cubic valley:
\begin{equation}
m_w=\frac{3m_lm_t}{m_t+2m_l},\qquad m_{xw}=\frac{m_t+2m_l}{3},\qquad m_{yw}=m_t .
\label{masses}
\end{equation}

The assumption $V_0>0$ is essential at the valley centre: if the cubic edge were the higher one, the lamella would be a barrier there. At finite in-plane wave vector the sign of $V_0+T_b-T_w$ decides.

\section{Valleys and masses}

\paragraph{Lemma 1 (valley alignment).}
Projected along $[111]$, the three cubic $X$ points fall on the three distinct $\bar M$ points of the two-dimensional hexagonal zone.

\paragraph{Proof.}
Let $a$ be the cubic lattice constant. Primitive vectors of the (111) plane are $\mathbf a_1=\frac a2(1,-1,0)$ and $\mathbf a_2=\frac a2(0,1,-1)$. The $X$ points are $\frac{2\pi}{a}$ times the Cartesian unit vectors. Their products with $(\mathbf a_1,\mathbf a_2)$ are $(\pi,0)$, $(-\pi,\pi)$ and $(0,-\pi)$. Modulo $2\pi$ these are $(\pi,0)$, $(\pi,\pi)$ and $(0,\pi)$, the three inequivalent halves of a planar reciprocal vector, which are the $\bar M$ points. $\square$

The conduction minima of 4H-SiC are taken to lie at its $M$ points, which project onto the same $\bar M$ points. An electron can therefore pass from one material to the other without changing its in-plane crystal momentum. Different valleys have different in-plane momenta, so (A3) allows each to be solved alone. The threefold symmetry about $c$ makes their levels equal. With spin, each level at the valley centres is sixfold degenerate.

\paragraph{Lemma 2 (mass tensor).}
Let $x$ point along the in-plane projection of the valley axis, and let $y$ be normal to $x$ and $z$. The inverse-mass tensor $w$ of the cubic valley has
\begin{align}
w_{zz}&=\frac{m_t+2m_l}{3m_lm_t}, &
w_{xz}&=\frac{\sqrt2}{3}\left(\frac1{m_l}-\frac1{m_t}\right),\nonumber\\
w_{xx}-\frac{w_{xz}^2}{w_{zz}}&=\frac{3}{m_t+2m_l}, &
w_{yy}&=\frac1{m_t},
\label{tensor}
\end{align}
and $w_{xy}=w_{yz}=0$.

\paragraph{Proof.}
For a valley with unit axis $\mathbf l$,
\begin{equation}
w_{ij}=\frac{\delta_{ij}}{m_t}+\left(\frac1{m_l}-\frac1{m_t}\right)l_il_j .
\end{equation}
The angle between $[001]$ and $[111]$ gives $l_z=1/\sqrt3$, hence $l_x=\sqrt{2/3}$ and $l_y=0$. Then
\begin{equation}
w_{zz}=\frac1{m_t}+\frac13\left(\frac1{m_l}-\frac1{m_t}\right)
=\frac13\left(\frac1{m_l}+\frac2{m_t}\right),
\end{equation}
which is the first entry, and $l_xl_z=\sqrt2/3$ gives the second. The $xz$ block has eigenvalues $1/m_l$ and $1/m_t$, so its determinant is $w_{xx}w_{zz}-w_{xz}^2=1/(m_lm_t)$. Division by $w_{zz}$ gives the third entry. $\square$

In 4H-SiC a half-turn about $c$, combined with a translation, is a symmetry. It takes $M$ to $-M$, which is equivalent to $M$. For a nondegenerate band the energy near $M$ is thus unchanged when $k_x$ and $k_y$ reverse while $k_z$ stays fixed, which forbids $k_xk_z$ and $k_yk_z$ terms. A mirror plane containing $c$ and the direction $\Gamma M$ forbids $k_xk_y$. The barrier tensor is therefore diagonal, with masses $m_{xb},m_{yb},m_b$.

\section{The one-dimensional problem}

\paragraph{Lemma 3 (removal of the tilt, and matching).}
For given $k_x,k_y$ the problem is equivalent to
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac1{m}\frac{d\phi}{dz}\right)+\bigl[V(z)+T(z)\bigr]\phi=E\phi ,
\label{bdd}
\end{equation}
where $m$, $V$ and $T$ take the values $(m_w,0,T_w)$ in the well and $(m_b,V_0,T_b)$ in the barriers. At each face $\phi$ and $\phi'/m$ are continuous.

\paragraph{Proof.}
Hermiticity alone does not fix the order of $p=-i\hbar\,d/dz$ and a mass that depends on $z$. The operator $m^\alpha p\,m^\beta p\,m^\alpha$ with $2\alpha+\beta=-1$ is Hermitian for every real $\alpha$, and it makes $m^\alpha\psi$ continuous at an abrupt face. The continuous envelope of (A3) therefore selects $\alpha=0$. With symmetrized cross terms the Hamiltonian is
\begin{equation}
H=\tfrac12\left[p\,w_{zz}p+\hbar k_x(w_{xz}p+p\,w_{xz})+\hbar^2k_x^2w_{xx}+\hbar^2k_y^2w_{yy}\right]+V .
\end{equation}
Define a continuous phase $\chi(z)$ by $\chi'=k_xw_{xz}/w_{zz}$. Completing the square gives
\begin{equation}
H=\tfrac12(p+\hbar\chi')w_{zz}(p+\hbar\chi')
+\frac{\hbar^2k_x^2}{2}\left(w_{xx}-\frac{w_{xz}^2}{w_{zz}}\right)+\frac{\hbar^2k_y^2}{2}w_{yy}+V ,
\end{equation}
because the product in the first term contains $\hbar^2k_x^2w_{xz}^2/w_{zz}$, which the second term subtracts. Write $\psi=e^{-i\chi}\phi$. Since $p\,e^{-i\chi}\phi=e^{-i\chi}(p-\hbar\chi')\phi$, we have $(p+\hbar\chi')\psi=e^{-i\chi}p\phi$. The phase factor passes through $H$ and cancels, which leaves (\ref{bdd}) with $m=1/w_{zz}$ and, by Lemma 2, the masses (\ref{masses}).

A jump of $\phi$ would give infinite kinetic energy, so $\phi$ is continuous. Integrating (\ref{bdd}) from $z_0-\epsilon$ to $z_0+\epsilon$ across a face at $z_0$ gives
\begin{equation}
-\frac{\hbar^2}{2}\left[\frac{\phi'}{m}\right]_{z_0-\epsilon}^{z_0+\epsilon}
+\int_{z_0-\epsilon}^{z_0+\epsilon}(V+T-E)\phi\,dz=0 .
\end{equation}
The integrand is bounded, so the integral vanishes as $\epsilon\to0$ and $\phi'/m$ is continuous. $\square$

\paragraph{Remark (continuity of the slope).}
Suppose $\phi'$ instead of $\phi'/m$ were made continuous. Take two real solutions $\phi_1,\phi_2$ with energies $E_1,E_2$ and set $W=\phi_2\phi_1'-\phi_1\phi_2'$. Multiplying each equation by the other solution, subtracting and integrating layer by layer gives
\begin{equation}
(E_1-E_2)\int\phi_1\phi_2\,dz=-\frac{\hbar^2}{2}\sum_{\rm layers}\left[\frac Wm\right].
\end{equation}
If $\phi'/m$ is continuous, so is $W/m$, and the sum cancels. If $\phi'$ is continuous, the sum is $(1/m_w-1/m_b)[W(L/2)-W(-L/2)]$. For two even levels $W$ is odd, and the decaying tails give $W(L/2)=\phi_1\phi_2(\kappa_2-\kappa_1)\neq0$ at the face. Levels of different energy then overlap, which a Hermitian Hamiltonian forbids. The slope rule's energies do follow from the Hermitian ordering $m^{-1/2}p^2m^{-1/2}$, since that ordering makes $\phi'/\phi$ continuous. But there $\phi/\sqrt m$ is continuous and $\phi$ itself jumps, which (A3) excludes.

\section{Proof of the theorem}

At the valley centre $T=0$. Multiplying (\ref{bdd}) by $\phi$ and integrating shows $E>0$, since the kinetic and potential terms are non-negative and the kinetic term cannot vanish for a normalizable state. For $E\ge V_0$ the outer solutions do not decay. Hence $0<E<V_0$.

Two bound solutions of equal energy have constant $W/m$, which is zero at infinity, so they are proportional. As the well is symmetric, each bound state is even or odd. For $z>L/2$ it is proportional to $e^{-\kappa z}$, so there $\phi'/(m\phi)=-\kappa/m_b$. Inside, $\phi$ is $\cos kz$ or $\sin kz$. Equating $\phi'/(m\phi)$ at $z=L/2$ gives
\begin{align}
\text{even:}\quad \frac{k}{m_w}\tan\frac{kL}{2}&=\frac{\kappa}{m_b}, &
\text{odd:}\quad -\frac{k}{m_w}\cot\frac{kL}{2}&=\frac{\kappa}{m_b}.
\label{parity}
\end{align}
The even form is $\tan(kL/2)=t$, so $kL=2j\pi+2\arctan t$ with integer $j$. The odd form is $-\cot(kL/2)=\tan(kL/2-\pi/2)=t$, so $kL=(2j+1)\pi+2\arctan t$. Since $k>0$ and $2\arctan t<\pi$, negative $j$ is excluded. The two series together are (\ref{main}), with even states for even $n$.

To count solutions, define $f_n(E)=kL-n\pi-2\arctan t$. As $E$ rises, $k$ grows and $\kappa$ falls, so $t$ falls and $f_n$ increases strictly. For $E\to0$, $t\to\infty$ and $f_n\to-(n+1)\pi<0$. For $E\to V_0$, $t\to0$ and $f_n\to\theta-n\pi$. There is one zero if $\theta>n\pi$ and none otherwise. At equality the tail has $\kappa=0$ and cannot be normalized.

For nonzero in-plane wave vector, subtract $T_w$ from both sides of (\ref{bdd}). The potential becomes zero inside and $V_0+T_b-T_w$ outside, with energy $E-T_w$, and the argument repeats. $\square$

The number of levels at the valley centre is thus $\lceil\theta/\pi\rceil$. The barrier mass does not enter it, because $m_b$ appears only through $t$, which vanishes at threshold. It does affect the energies.

\section{Two limits}

\paragraph{Thin lamella.}
The condition $\theta>0$ always holds, so the level $n=0$ survives at any width within the model. For $kL\ll1$, $\tan(kL/2)\simeq kL/2$, and the even condition becomes
\begin{equation}
\frac{\kappa}{m_b}\simeq\frac{k^2L}{2m_w}=\frac{EL}{\hbar^2}\simeq\frac{V_0L}{\hbar^2},
\end{equation}
where the last step assumes a binding energy much smaller than $V_0$. Therefore
\begin{equation}
V_0-E_0=\frac{\hbar^2\kappa^2}{2m_b}\simeq\frac{m_bV_0^2L^2}{2\hbar^2}.
\label{thin}
\end{equation}
The barrier mass appears because nearly all of the electron is outside the well. This is a limit of the equations; a lamella thinner than a bilayer has no physical meaning.

\paragraph{Deep level.}
For $t\gg1$, $2\arctan t\simeq\pi-2/t$, and (\ref{main}) gives
\begin{equation}
k\left(L+\frac{2m_b}{m_w\kappa}\right)\simeq(n+1)\pi .
\end{equation}
The level is that of a hard-walled box widened on each side by $m_b/(m_w\kappa)$. This is the penetration length $1/\kappa$ multiplied by the mass ratio.

\section{Barrier probability and subband mass}

\paragraph{Lemma 4.}
The probability of finding the electron in the barriers, for either parity, is
\begin{equation}
P_b=\left[1+\frac{\kappa L(1+t^2)}{2}+\frac{\kappa t}{k}\right]^{-1}.
\label{Pb}
\end{equation}

\paragraph{Proof.}
With unit amplitude inside, (\ref{parity}) gives $\phi^2(L/2)=1/(1+t^2)$ for both parities. The two tails contribute $I_b=2\phi^2(L/2)/(2\kappa)=1/[\kappa(1+t^2)]$. The well contributes $L/2\pm\sin(kL)/(2k)$, with the upper sign for even states. From (\ref{parity}), $\sin kL=\pm2t/(1+t^2)$ with the same sign convention, so in both cases $I_w=L/2+t/[k(1+t^2)]$. Then $P_b=1/(1+I_w/I_b)$ is (\ref{Pb}). $\square$

The operator in (\ref{bdd}) is linear in $k_x^2$ and $k_y^2$. For a normalized eigenstate, the derivative of the energy with respect to a parameter is the expectation value of the derivative of the operator. At the valley centre this gives, for $i=x,y$,
\begin{equation}
\frac1{m_i^*}=\frac{1-P_b}{m_{iw}}+\frac{P_b}{m_{ib}} .
\label{mstar}
\end{equation}
The same rule applied to the depth gives $\partial E/\partial V_0=P_b$.

\section{Worked example}

The following are round model parameters, not fitted SiC data: $V_0=0.90$ eV, and six bilayers of 0.25 nm, so $L=1.50$ nm. In free-electron masses $m_e$, the cubic valley has $m_l=0.70$ and $m_t=0.25$, and the barrier has $m_b=0.35$, $m_{xb}=0.60$ and $m_{yb}=0.30$. Equation (\ref{masses}) gives $m_w=0.525/1.65=0.318$, $m_{xw}=1.65/3=0.55$ and $m_{yw}=0.25$.

With $\hbar^2/m_e=0.0762$ eV\,nm$^2$, $\sqrt{2m_wV_0}/\hbar=2.742$ nm$^{-1}$ and $\theta=4.112$. Since $\pi<\theta<2\pi$, there are two levels. The second appears at $L=1.146$ nm and a third would need 2.292 nm.

For $n=0$ the root is $E_0=0.2245$ eV, with $k=1.369$ nm$^{-1}$ and $\kappa=2.491$ nm$^{-1}$. Then
\begin{equation}
t=\frac{0.3182\times2.491}{0.35\times1.369}=1.654,\qquad
2\arctan t=2.054=kL .
\end{equation}
For $n=1$ the root is $E_1=0.7851$ eV, with $k=2.561$ nm$^{-1}$, $\kappa=1.027$ nm$^{-1}$ and $t=0.365$. Here $\pi+2\arctan t=3.142+0.699=3.841=kL$. The binding energies relative to the barrier edge are 0.675 and 0.115 eV. Finite-difference diagonalization of the Hamiltonian agrees with both levels to within 0.1 meV, as the numerical output shows.

Continuity of the slope would replace $t$ by $\kappa/k$. This is larger here because $m_w<m_b$, so the levels come out too high, by 12 meV for $n=0$ and 11 meV for $n=1$. The second error is about 9\% of that level's binding energy. In a 2.5 nm well the same rule gives an overlap of magnitude 0.0093 between normalized levels 0 and 2, while the flux rule gives zero to rounding.

For these parameters the width matters more. Five bilayers put the ground level at 0.280 eV and seven at 0.183 eV, shifts of $+56$ and $-41$ meV from the six-bilayer value. Here an uncertainty of one bilayer in the effective width outweighs the error of the wrong matching rule, because $m_w/m_b=0.91$ is close to one. This is not general: with $m_b=0.60$ the slope rule puts the ground level 78 meV too high, while one bilayer shifts it by only $+46$ or $-34$ meV.

Equation (\ref{Pb}) gives $P_b=0.091$ for the ground level and 0.495 for the upper one, which spends half its time outside the lamella. A change of 10 meV in $V_0$ moves the levels by about 0.9 and 5 meV. For the ground level (\ref{mstar}) gives
\begin{equation}
\frac{m_e}{m_x^*}=\frac{0.909}{0.55}+\frac{0.091}{0.60}=1.804,\qquad m_x^*=0.554\,m_e,
\end{equation}
and $m_y^*=0.254\,m_e$. The upper level has 0.574 and $0.272\,m_e$, roughly midway between the well and barrier masses, as its $P_b$ near one half implies. Diagonalization with the tilt term retained reproduces these masses to within $0.001\,m_e$.

At $k_x=k_y=1.0$ nm$^{-1}$, $T_w=0.2217$ eV and $T_b=0.1905$ eV, so the effective depth falls to 0.8688 eV. The upper level lies at 0.991 eV. It is above $V_0$ but still bound, because the barrier edge at this wave vector is $V_0+T_b=1.0905$ eV. Its protection is the conservation of in-plane momentum: barrier states of the same energy exist at smaller in-plane wave vector, so a rough face could scatter the electron out.

\section{Where the flat well fails}

\paragraph{Internal field.}
Hexagonal SiC is polar, while the ideal cubic crystal has no spontaneous polarization. The difference puts charge on the faces and, if unscreened, a field $F$ in the lamella. With energies measured from the potential at its centre, the added potential energy is $eFz$ inside and $\pm eFL/2$ outside. It is odd in $z$, so its first-order effect on a state of definite parity vanishes. Reflection turns $F$ into $-F$, so the energy is even in $F$ and the leading shift is quadratic.

For an illustrative 0.10 V/nm, the energy drop across the lamella is 0.15 eV. The ground level moves by $-2.9$ meV, and by $-0.74$ meV at half the field, close to the expected factor of four. The upper level is more exposed. The lower barrier drops by 0.075 eV to 0.825 eV, and the level lies only 0.046 eV below it, compared with 0.115 eV without the field. At about 0.20 V/nm the upper level is no longer bound in this model. A small shift of the deep level therefore does not justify flat bands for the shallow one. That shift is also small only when measured from the potential at the centre: the drop of the lower barrier is linear in $F$, so the binding of the ground level to it falls from 0.675 to 0.603 eV at 0.10 V/nm.

\paragraph{Envelope approximation.}
The envelope phase advances per bilayer by $1.369\times0.25=0.34$ rad for the ground level and $2.561\times0.25=0.64$ rad for the upper one. Neither is very small. In the barrier the order is reversed: $\kappa$ times the bilayer spacing is $2.491\times0.25=0.62$ for the ground level and $1.027\times0.25=0.26$ for the upper one, and over the four-bilayer period of 4H-SiC (1.0 nm) it is 2.5 and 1.0. The parabolic bands and the abrupt face are therefore model assumptions for both levels. The well band is the weaker assumption for the upper level, and the barrier band for the ground level, which lies 0.675 eV below the barrier edge. The model also omits the next conduction band, strain and the charge of captured electrons. Its energies should be read as consequences of the chosen parameters, not as predictions for a particular stacking fault.

\section*{Calculated quantities}
\begin{verbatim}
hbar^2/m_e = 0.076200 eV nm^2
well depth V0 = 0.90 eV
bilayers = 6, spacing = 0.25 nm, L = 1.50 nm
cubic masses m_l, m_t = 0.70, 0.25 m_e
well masses z, x, y = 0.31818, 0.55000, 0.25000 m_e
barrier masses z, x, y = 0.35, 0.60, 0.30 m_e
well tensor w_zz, w_xz, w_xx = 3.1429, -1.2122, 2.2857 1/m_e
sqrt(2 m_w V0)/hbar = 2.7416 1/nm
its product with L = 4.1123 rad
threshold width of level 1 = 1.1459 nm
threshold width of level 2 = 2.2918 nm
level 0: E = 0.22451 eV, binding = 0.67549 eV
  k = 1.3693 1/nm, kappa = 2.4910 1/nm, t = 1.6538
  k L = 2.0539 rad, 2 arctan t = 2.0539 rad
  diagonalized E = 0.22450 eV
  slope-continuity E = 0.23629 eV
  barrier probability = 0.0910, diagonalized = 0.0910
  subband masses x, y = 0.5542, 0.2539 m_e
  from curvature x, y = 0.5540, 0.2539 m_e
level 1: E = 0.78514 eV, binding = 0.11486 eV
  k = 2.5607 1/nm, kappa = 1.0272 1/nm, t = 0.3647
  k L = 3.8410 rad, 2 arctan t = 0.6994 rad
  diagonalized E = 0.78511 eV
  slope-continuity E = 0.79581 eV
  barrier probability = 0.4953, diagonalized = 0.4952
  subband masses x, y = 0.5737, 0.2725 m_e
  from curvature x, y = 0.5733, 0.2725 m_e
L = 1.0 nm: number of bound levels = 1
L = 1.5 nm: number of bound levels = 2
L = 2.0 nm: number of bound levels = 2
L = 2.5 nm: number of bound levels = 3
L = 3.0 nm: number of bound levels = 3
4 bilayers: ground level E = 0.3582 eV
5 bilayers: ground level E = 0.2804 eV
6 bilayers: ground level E = 0.2245 eV
7 bilayers: ground level E = 0.1834 eV
8 bilayers: ground level E = 0.1525 eV
overlap of levels 0 and 2, L = 2.5 nm, flux rule: 1.9e-16
same overlap, slope rule: 0.0093
thin well L = 0.01 nm: binding = 0.18597 meV, limit formula = 0.18602 meV
in-plane test kx, ky = 1.0, 1.0 1/nm
  T_w = 0.22167 eV, T_b = 0.19050 eV, shifted depth = 0.86883 eV
  level 0: condition 0.44329 eV, diagonalized 0.44330 eV
  level 1: condition 0.99103 eV, diagonalized 0.99104 eV
field = 0.10 V/nm, energy drop over L = 0.150 eV
  ground-level shift = -2.938 meV, at half field = -0.736 meV
  level 1 lies 0.0460 eV below the lower barrier
\end{verbatim}
